# Depletion band bending is not part of the band offset

## Definitions and conventions

A flat interface at $x=0$ joins material 1 ($x<0$), doped with acceptors of density $N_a$, to material 2 ($x>0$), doped with donors of density $N_d$. The algebra is in atomic units, where the electron's charge magnitude and mass, $\hbar$ and $4\pi\varepsilon_0$ equal one. The junction is in equilibrium at temperature $T$, with its Fermi level at zero energy; $k$ is Boltzmann's constant.

Let $U(x)$ be the electrostatic energy of an electron, averaged over atomic distances. It is minus the electrostatic potential, so Poisson's equation reads

$$(\varepsilon U')'=4\pi\rho ,$$

where $\rho$ is the charge density and $\varepsilon$ the relative permittivity, $\varepsilon_1$ or $\varepsilon_2$. The band edges are

$$E_c(x)=U(x)+b(x),\qquad E_v(x)=E_c(x)-E_g(x).$$

The material term $b$ and the gap $E_g$ are constant within each material. The conduction band offset is the local jump

$$\Delta E_c=E_c(0^+)-E_c(0^-).$$

A real interface has a layer, a few tenths of a nanometre thick, in which charge is rearranged between the atoms. The two values in the jump are therefore found by continuing the smooth edges from outside this layer to $x=0$.

The rearranged charge can form a dipole. Model it by a sheet of charge $+\sigma$ per area at $x=-a$ and one of $-\sigma$ at $x=+a$. By Poisson's equation these sheets add $4\pi\sigma$ to $\varepsilon U'$ between them and nothing outside. The slope they add is $4\pi\sigma/\varepsilon_1$ over a length $a$, then $4\pi\sigma/\varepsilon_2$ over another length $a$, so $U$ rises by

$$D=4\pi\sigma a\left(\frac1{\varepsilon_1}+\frac1{\varepsilon_2}\right),\qquad \Delta E_c=b_2-b_1+D .$$

How the offset divides between $b_2-b_1$ and $D$ depends on the reference used for $b$. Their sum does not.

## The claim and a junction that refutes it

The claim to be examined is this: the band offset is the difference between the flat band edges far from the interface,

$$\Delta_\infty=E_c(+\infty)-E_c(-\infty).$$

Take gaps of 1.40 and 1.70 eV, permittivities 13 and 12, electron masses 0.07 and 0.08, a hole mass of 0.5, and $T=300$ K, so that $kT=0.02585$ eV. The doping is $N_a=2\times10^{17}$ and $N_d=1\times10^{17}$ cm$^{-3}$, fully ionized. The offset is 0.20 eV, made of a material term of 0.08 eV and a dipole step of 0.12 eV.

### The bulk edges

A parabolic band of mass $m$ has, with spin, $k_e^3/(3\pi^2)$ states per volume below wave number $k_e=\sqrt{2mE}$. Differentiating with respect to $E$ gives the density of states $g(E)=\sqrt2\,m^{3/2}\sqrt E/\pi^2$. For dilute carriers the occupation is a Boltzmann factor, so the electron density is

$$n=e^{-E_c/kT}\int_0^\infty g(E)e^{-E/kT}dE=N_c\,e^{-E_c/kT},\qquad N_c=2\left(\frac{mkT}{2\pi}\right)^{3/2},$$

because $\int_0^\infty\sqrt E\,e^{-E/kT}dE=\tfrac12\sqrt\pi\,(kT)^{3/2}$. Likewise the hole density is $p=N_v e^{E_v/kT}$, with the hole mass in $N_v$.

Far from the interface each material is neutral. On the left $p=N_a$, which puts the valence edge a distance $\delta_p$ below the Fermi level. On the right $n=N_d$, which puts the conduction edge $\delta_n$ above it:

$$\delta_p=kT\ln\frac{N_v}{N_a}=0.0980\text{ eV},\qquad \delta_n=kT\ln\frac{N_{c2}}{N_d}=0.0449\text{ eV}.$$

Hence $E_c(-\infty)=E_{g1}-\delta_p$ and $E_c(+\infty)=\delta_n$, and

$$\Delta_\infty=\delta_n+\delta_p-E_{g1}=0.0449+0.0980-1.40=-1.257\text{ eV}.$$

The offset is $+0.20$ eV. The claim gives the wrong size and the wrong sign. Moreover, $\Delta E_c$ does not occur in $\Delta_\infty$ at all: in equilibrium, neutrality and the common Fermi level fix the bulk edges, whatever the interface does.

### Where the difference goes

Let $V_1$ be the fall of $U$ from the left bulk to the interface, and $V_2$ its fall from the interface to the right bulk. Going from left to right, the edge falls by $V_1$, jumps by $\Delta E_c$ and falls by $V_2$. Thus $\Delta_\infty=\Delta E_c-(V_1+V_2)$, and the total bending is

$$B=V_1+V_2=\Delta E_c-\Delta_\infty=0.20+1.257=1.457\text{ eV}.$$

To find the length over which it happens, write $w$ for the bending already reached at a point on the left, measured from the bulk. The edges have dropped by $w$, so the hole density is $N_ae^{-w/kT}$. Minority carriers are neglected. The charge density is $-N_a(1-e^{-w/kT})$, and since $U''=-w''$,

$$\varepsilon_1w''=4\pi N_a\left(1-e^{-w/kT}\right).$$

Multiply by $w'$ and integrate from the bulk, where $w=w'=0$:

$$\tfrac12\varepsilon_1w'^2=4\pi N_a\left(w-kT+kT\,e^{-w/kT}\right).$$

At the interface $w=V_1$. Call the size of the slope there $F_1$; it is the force on an electron, and so the field. Dropping the exponentially small term leaves

$$V_1-kT=\frac{\varepsilon_1F_1^2}{8\pi N_a}.$$

On the right, let $w$ be the height of $U$ above its bulk value. The electron density is $N_de^{-w/kT}$, the charge is $+N_d(1-e^{-w/kT})$, and $U''=w''$. The same equation follows with $\varepsilon_2$, $N_d$, $F_2$ and $V_2$.

Now define depletion lengths through the charge. If acceptors stripped of their holes filled a length $x_1$, integrating Poisson's equation would give $\varepsilon_1F_1=4\pi N_ax_1$; similarly $\varepsilon_2F_2=4\pi N_dx_2$. The interface dipole has no net charge, so $\varepsilon U'$ is equal on its two sides, and $N_ax_1=N_dx_2$. Substituting the fields into the two bending formulas and adding,

$$B-2kT=\frac{2\pi N_ax_1^2}{\varepsilon_1}+\frac{2\pi N_dx_2^2}{\varepsilon_2}
=2\pi N_ax_1^2\,\frac{\varepsilon_1N_a+\varepsilon_2N_d}{\varepsilon_1\varepsilon_2N_d},$$

where the last form uses $x_2=N_ax_1/N_d$. Therefore

$$x_1^2=\frac{(B-2kT)\,\varepsilon_1\varepsilon_2N_d}{2\pi N_a(\varepsilon_1N_a+\varepsilon_2N_d)} .$$

For numbers in eV and nm, each $4\pi$ or $2\pi$ from Poisson's equation carries the factor 1.440 eV nm, which is one hartree times one bohr. The densities are $2\times10^{-4}$ and $1\times10^{-4}$ nm$^{-3}$, and $B-2kT=1.405$ eV. Then

$$x_1^2=\frac{1.405\times156\times10^{-4}}{2\pi\times1.440\times2\times10^{-4}\times38\times10^{-4}}\text{ nm}^2,$$

so $x_1=56.5$ nm and $x_2=2x_1=113$ nm. The bending occupies about 169 nm. The fields at the interface are $F_1=0.157$ and $F_2=0.170$ MV/cm, or 0.0157 and 0.0170 eV/nm as slopes of the edge.

The formulas for $V_1$ and $V_2$ give about 0.47 and 0.99 eV. Both are many times $kT$, which justifies dropping the exponentials.

### Reading the edges at a finite distance

Suppose the edges are read a distance $d$ from the interface on each side, outside the dipole layer but where the carriers are still negligible. There $U''=-4\pi N_a/\varepsilon_1$ on the left and $+4\pi N_d/\varepsilon_2$ on the right. Expanding from the interface,

$$E_c(-d)=E_c(0^-)+F_1d-\frac{2\pi N_a}{\varepsilon_1}d^2,\qquad
E_c(d)=E_c(0^+)-F_2d+\frac{2\pi N_d}{\varepsilon_2}d^2 .$$

Subtracting gives the apparent offset

$$\Delta(d)=\Delta E_c-(F_1+F_2)d+2\pi\left(\frac{N_a}{\varepsilon_1}+\frac{N_d}{\varepsilon_2}\right)d^2 .$$

At $d=1$ nm it is $0.2000-0.0327+0.0002=0.1675$ eV. At 5 nm it is 0.042 eV, at 6.4 nm it vanishes, and at 20 nm it is $-0.37$ eV. A profile plotted over hundreds of nanometres therefore has to be enlarged near $x=0$ before the offset can be read from it.

### The full Poisson solution

The formulas above neglect minority carriers and treat the dipole layer as thin. A numerical solution needs neither step. I solved Poisson's equation by finite volumes with cells of 0.1 nm, with Boltzmann electrons and holes in both materials and zero slope at the far ends. The dipole entered as actual charge, two sheets at $\pm0.25$ nm with $\sigma=1.66\times10^{13}$ cm$^{-2}$. Quadratic fits to the edge between 0.5 and 4 nm on each side were continued to $x=0$ to obtain the jump. The materials and the dipole were held fixed while the doping changed:

| $N_a$, $N_d$ (cm$^{-3}$) | Width (nm) | $\Delta_\infty$ (eV) | Jump (eV) |
|---|---:|---:|---:|
| $2\times10^{16}$, $1\times10^{16}$ | 501 | $-1.138$ | 0.200 |
| $2\times10^{17}$, $1\times10^{17}$ | 166 | $-1.257$ | 0.200 |
| $1\times10^{18}$, $2\times10^{17}$ | 107 | $-1.317$ | 0.200 |

The width here runs between the points where the majority carriers have half their bulk density. It is about 2% below $x_1+x_2$, because the two definitions mark a gradual edge differently.

The constant jump is not a prediction of the offset's value, since the material term and the dipole were supplied. It shows that the depletion charge added nothing to them. With the dipole removed at the middle doping, the jump fell to 0.080 eV while $\Delta_\infty$ stayed at $-1.257$ eV. The bending had adjusted by 0.12 eV to keep the bulk edges in place.

### A second case: donors on both sides

Replace the acceptors in material 1 by donors of density $N_1$, and let material 2 have donor density $N_2$. Both conduction edges now follow from electron neutrality, so

$$\Delta_\infty=kT\ln\frac{N_{c2}}{N_2}-kT\ln\frac{N_{c1}}{N_1}=kT\ln\frac{N_{c2}N_1}{N_{c1}N_2}.$$

For equal doping, low enough for Boltzmann statistics, only the masses remain, and $\Delta_\infty=\tfrac32kT\ln(0.08/0.07)=0.005$ eV. The bulk edges are almost level although the offset is 0.20 eV. If the doping ratio made $\Delta_\infty$ equal to $\Delta E_c$, the total bending would be zero and the far edges would give the right answer. That agreement would come from the chosen doping.

## The correct general statement

**Statement.** Let the interface be abrupt, with a thin neutral layer of fixed charge distribution, and let all other charge have a bounded density, a finite total per area and, on each side, no structure on the scale of the layer's thickness, so that its smooth profile continues through the layer to $x=0$. Then the jump of the conduction edge is $b_2-b_1+D$, where $D$ is the potential step of the thin layer alone. The remaining charge, including all depletion charge, contributes nothing to the jump.

**Proof.** Take the final charge distribution of the junction, however it came about, and split it into the layer's charge $\rho_l$ and the rest, $\rho_s$. For given charge and permittivity Poisson's equation is linear, so $U=U_l+U_s$ with

$$(\varepsilon U_l')'=4\pi\rho_l,\qquad(\varepsilon U_s')'=4\pi\rho_s .$$

Choose $U_l'=0$ to the left of the layer. Because the layer is neutral, integrating across it gives $U_l'=0$ on the right as well. Thus $U_l$ is flat on both sides and differs between them by $D$.

For the rest, let $G=\varepsilon U_s'$. Between any two points $G$ changes by $4\pi$ times the enclosed charge per area, which is finite, so $|G|$ has a finite maximum $G_m$. With $\varepsilon_m$ the smaller permittivity,

$$|U_s(d)-U_s(-d)|=\left|\int_{-d}^{d}\frac{G}{\varepsilon}\,dx\right|\le\frac{2d\,G_m}{\varepsilon_m}.$$

The right side vanishes as $d\to0$, so $U_s$ is continuous. Since $\rho_s$ has no structure within the layer, continuing $U_s$ from outside the layer reproduces $U_s$ itself, and the continuations from the two sides meet at $x=0$. Continuity alone would not be enough. A net charge of $10^{12}$ cm$^{-2}$ spread evenly over $0<x<0.5$ nm has a bounded density, yet it lowers the continued jump by about 4 meV. The only jumps left are $D$ from $U_l$ and $b_2-b_1$ from the material term. This proves the statement.

The proof does not use equilibrium, Boltzmann statistics or uniform doping. An applied voltage changes $\rho_s$ and hence the bending, but not the jump, provided that the layer's charge stays the same.

For the valence edge, subtract the gaps: $\Delta E_v=\Delta E_c-(E_{g2}-E_{g1})=0.20-0.30=-0.10$ eV. Both edges contain the same $U$, so they bend together.

### Why a dipole steps and depletion bends

Depletion also separates positive from negative charge. Its charge per area is $S=N_ax_1=1.13\times10^{12}$ cm$^{-2}$ on each side, centred at $-x_1/2$ and $x_2/2$ in the stripped-layer picture. Inserting $S$ into the bending formula gives

$$B-2kT=4\pi S\left(\frac{x_1}{2\varepsilon_1}+\frac{x_2}{2\varepsilon_2}\right),$$

which has the form of the dipole step $D$. The interface dipole has about fifteen times more charge, but its arms are 0.25 nm instead of 28 and 56 nm. The distinction is one of length and of dependence on doping. When both dopings are multiplied by $\lambda$ at fixed $B$, the formula for $x_1$ makes the widths scale as $\lambda^{-1/2}$ and the fields as $\lambda^{1/2}$. The dipole layer keeps its atomic thickness.

### Charge trapped at the interface

If the interface holds a net charge $Q$ per area, integrating Poisson's equation across it gives $\varepsilon_1F_1-\varepsilon_2F_2=4\pi Q$. The edge already has a kink at $x=0$ because the permittivities differ. The trapped charge changes this kink but adds no jump. In the numerical solution, $Q=2\times10^{11}$ cm$^{-2}$ changed the fields to 0.176 and 0.160 MV/cm and left the jump at 0.200 eV.

This holds for a sheet at $x=0$. If it lies a distance $s$ inside material 2, continuing the outer profile back to $x=0$ uses the wrong slope over the length $s$, and the inferred jump shifts by $4\pi Qs/\varepsilon_2$ in size. For $s=0.25$ nm that is below 1 meV here.

## Real junctions and calculations

The parameters are rough values in the regime of p-type GaAs against n-type AlGaAs with about a quarter of the gallium replaced by aluminium (near and above this composition real donors begin to form deep DX centres, which the model omits). The division of the offset into 0.08 and 0.12 eV is a choice of the model. The peak field is about a third of a rough breakdown field of 0.5 MV/cm.

Real dopants are discrete. If they are independently placed, the variances of their potentials $1/(\varepsilon r)$ add. Integrating $N/(\varepsilon r)^2$ over half-spheres of radius $x_1$ and $x_2$ gives a variance of $2\pi(N_ax_1/\varepsilon_1^2+N_dx_2/\varepsilon_2^2)$, or an rms shift of about 44 meV. This rough estimate cuts off distant dopants and is on the high side, because it ignores the screening by mobile carriers beyond the depletion edges. The shift varies along the interface, but it is a shift of the continuous $U$, so at the interface itself it moves the edges on both sides together. Edges read a distance $d$ away on each side see different nearby dopants. Their difference scatters by about $\sqrt{8\pi\bar Nd}/\bar\varepsilon$, with $\bar N$ and $\bar\varepsilon$ the means of the two sides, or 7 meV at $d=1$ nm.

Incomplete ionization changes the bending less. For rough dopant depths of 0.006 eV (donors) and 0.03 eV (acceptors), with level degeneracies 2 and 4, the ionized bulk fractions are 0.75 and 0.81. The bending changes by $kT\ln(0.75\times0.81)=-13$ meV. This treats the donors as isolated levels, but at $10^{17}$ cm$^{-3}$ shallow donors of this mass are above the Mott density of roughly $4\times10^{16}$ cm$^{-3}$ and merge with the band; the acceptors alone give $-5$ meV. Degeneracy acts the other way: Fermi–Dirac statistics move $\Delta_\infty$ to $-1.259$ eV for this doping and to $-1.321$ eV for the heaviest doping in the table. At 400 K, with the gap of material 1 taken as 0.05 eV smaller and the offset held fixed, the same formulas give a bending of 1.33 eV and a width of 160 nm.

The assumption that bears on the offset itself is abruptness. Over the dipole layer the bending amounts to $(F_1+F_2)a=8$ meV, which is the ambiguity if the edges are read at its borders without continuation. If the composition changes gradually over 2 nm, there is no sharp jump. Reading the edges at its ends includes about 33 meV of bending, by the slopes found above.

An atomistic supercell separates the two effects by its size. A cell of $5\times0.4\times0.4$ nm has a volume of 0.8 nm$^3$ and would hold on average $8\times10^{-5}$ donors at $N_d=10^{17}$ cm$^{-3}$. Conversely, one donor in it would mean a density above $10^{21}$ cm$^{-3}$. The cell is therefore calculated undoped. It supplies the step of the averaged potential, and separate bulk calculations supply the band edges relative to that potential. The resulting offset still carries the errors of the electronic-structure method.

A device calculation then takes this offset as a fixed input and obtains the bending from the doping and voltage. Adding a depletion potential to the input would count the bending twice. Using $\Delta_\infty$ as the input would replace a property of the interface by one of the doping.
